**Elastic penalty of a misfitting spherical crystal**

For a spherical crystal in an infinite elastic glass of equal stiffness, the stored energy per crystal volume is w = 2Ge²(1+ν)/(1−ν), where G is the shear modulus, ν is Poisson's ratio and e is the linear misfit. With G = 10 GPa, ν = 0.25 and e = −2 %, the program prints 13.33 MJ/m³, both from the formula and from a radial finite-element minimization of the strain energy. It asserts agreement for the total energy, its split between crystal and glass, the interface displacement and the stresses. Further assertions cover unequal stiffness, a nearly fluid glass, and free or clamped outer boundaries. A minimization with logarithmic strains gives 13.12 MJ/m³ per volume of the undeformed hole, and the program asserts that this relative shift shrinks roughly in proportion to the misfit. The nucleation barrier and critical radius are asserted against direct maximization of the nucleus free energy. For the assumed driving force and interface energy, the penalty raises the barrier from 0.565 to 0.648 eV, provided that the glass does not relax while the nucleus forms and that interface stress is neglected. The thermal-expansion, interface-pressure and viscosity figures are order-of-magnitude estimates and are not tested.

## Numerical check

```python
# Result under test: a spherical crystal with linear misfit e in an infinite
# elastic glass of equal stiffness costs, per volume of crystal,
#     w = 2 G e^2 (1 + nu) / (1 - nu).
# G: shear modulus, nu: Poisson ratio, K: bulk modulus,
# e: stress-free linear size of the crystal relative to its hole, minus one,
# c: actual linear strain of the hole. Tension is positive.
# The independent road minimizes the strain energy on a radial mesh.
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.optimize import minimize_scalar


def minimize_energy(misfit, Kc, Gc, Km, Gm, outer=40.0,
                    clamped=False, logarithmic=False):
    """Undeformed hole radius is 1. Returns crystal and glass energies per hole
    volume, the mesh radii and the deformed radii."""
    R = np.concatenate((np.linspace(0, 1, 9),
                        np.geomspace(1, outer, 321)[1:]))
    n = len(R)
    h = np.diff(R)
    idx = np.arange(n - 1)
    values, slopes = [], []
    for s in (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3)):
        N = np.zeros((n - 1, n))
        D = np.zeros((n - 1, n))
        N[idx, idx], N[idx, idx + 1] = 1 - s, s
        D[idx, idx], D[idx, idx + 1] = -1 / h, 1 / h
        values.append(N)
        slopes.append(D)
    N, D = np.vstack(values), np.vstack(slopes)
    x = N @ R
    T = N / x[:, None]
    inside = x < 1
    weight = 3 * np.tile(h / 2, 2) * x**2
    eigen = np.where(inside, misfit, 0.0)
    if logarithmic:
        weight = weight * (1 + eigen)**3  # volume of stress-free material
    G = np.where(inside, Gc, Gm)
    lame = np.where(inside, Kc, Km) - 2 * G / 3
    a_r, a_t = np.sqrt(2 * G * weight), np.sqrt(4 * G * weight)
    a_v = np.sqrt(lame * weight)
    free = slice(1, n - 1 if clamped else n)
    pos = R.copy()

    def residuals(p):
        sr, st = D @ p, T @ p
        if logarithmic:
            er, et = np.log(sr / (1 + eigen)), np.log(st / (1 + eigen))
            Jr, Jt = D / sr[:, None], T / st[:, None]
        else:
            er, et = sr - 1 - eigen, st - 1 - eigen
            Jr, Jt = D, T
        parts = np.array([a_r * er, a_t * et, a_v * (er + 2 * et)])
        J = np.vstack((a_r[:, None] * Jr, a_t[:, None] * Jt,
                       a_v[:, None] * (Jr + 2 * Jt)))
        return parts, J

    for _ in range(12 if logarithmic else 2):
        parts, J = residuals(pos)
        J = J[:, free]
        pos[free] -= np.linalg.solve(J.T @ J, J.T @ parts.ravel())
    parts, _ = residuals(pos)
    density = 0.5 * np.sum(parts**2, axis=0)
    return density[inside].sum(), density[~inside].sum(), R, pos


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Inputs; moduli in GPa
G, nu, e = 10.0, 0.25, -0.02
K = 2 * G * (1 + nu) / (3 * (1 - 2 * nu))
a_nm, b_nm, T_use = 5.0, 20.0, 450.0
g_drive, gamma, atom_vol = 200.0, 0.06, 0.03  # MJ/m3, J/m2, nm3
dalpha, dT = 5e-6, 150.0

# Formulas; energy densities in GPa = 1000 MJ/m3
c = e * (1 + nu) / (3 * (1 - nu))
w = 2 * G * e**2 * (1 + nu) / (1 - nu)
w_crystal = 4.5 * K * (c - e)**2
w_glass = 6 * G * c**2

# Mesh error in energy is about the square of the relative element size, 1e-4
num_c, num_g, R, pos = minimize_energy(e, K, G, K, G)
w_num = num_c + num_g
assert close(w_num, w, 5e-4)
assert close(num_c, w_crystal, 1e-3) and close(num_g, w_glass, 1e-3)
assert close(pos[8] - 1, c, 1e-3)
assert close(3 * K * (pos[4] / R[4] - 1 - e), -4 * G * c, 1e-3)
r_mid = (R[8] + R[9]) / 2
radial = (pos[9] - pos[8]) / (R[9] - R[8]) - 1
hoop = (pos[8] + pos[9]) / (2 * r_mid) - 1
assert close(2 * G * (hoop - radial), 6 * G * c / r_mid**3, 2e-3)


def w_unequal(Kc, Gm):
    return 18 * Kc * Gm * e**2 / (3 * Kc + 4 * Gm)


w_stiff = w_unequal(2 * K, G)
assert close(sum(minimize_energy(e, 2 * K, 2 * G, K, G)[:2]), w_stiff, 1e-3)
# Only the shear modulus of the crystal is doubled: no change expected
assert close(sum(minimize_energy(e, K, 2 * G, K, G)[:2]), w, 1e-3)
# Nearly fluid glass; linear elements are stiffer here, hence 2 percent
G_soft = 0.1
w_soft = w_unequal(K, G_soft)
assert close(sum(minimize_energy(e, K, G, K, G_soft)[:2]), w_soft, 2e-2)

f = (a_nm / b_nm)**3
w_free = w * (1 - f)
w_clamp = w * (1 + 3 * K * f / (4 * G))
for ratio in (b_nm / a_nm, 1.5):
    part = ratio**-3
    free_num = sum(minimize_energy(e, K, G, K, G, ratio)[:2])
    clamp_num = sum(minimize_energy(e, K, G, K, G, ratio, True)[:2])
    assert close(free_num, w * (1 - part), 1e-3)
    assert close(clamp_num, w * (1 + 3 * K * part / (4 * G)), 1e-3)

# Finite strain: energy quadratic in logarithmic strain
w_log = sum(minimize_energy(e, K, G, K, G, logarithmic=True)[:2])
small = e / 10
w_log_small = sum(minimize_energy(small, K, G, K, G, logarithmic=True)[:2])
w_lin_small = sum(minimize_energy(small, K, G, K, G)[:2])
shift, shift_small = w_log / w_num - 1, w_log_small / w_lin_small - 1
assert abs(shift) < 0.1 and 8 < shift / shift_small < 12

# Nucleation: MJ/m3 times nm3 is 1e-21 J; J/m2 times nm2 is 1e-18 J
w_MJ = 1000 * w


def barrier(drive):
    return 16 * np.pi * (gamma)**3 / (3 * (drive * 1e6)**2) / q_e


def largest_free_energy(drive):
    def minus_energy(r):
        bulk = -4 * np.pi / 3 * r**3 * drive * 1e-21
        return -(bulk + 4 * np.pi * r**2 * gamma * 1e-18) / q_e
    best = minimize_scalar(minus_energy, bounds=(0.01, 3), method="bounded",
                           options={"xatol": 1e-9})
    return -best.fun, best.x


W0, W1 = barrier(g_drive), barrier(g_drive - w_MJ)
r0 = 2 * gamma / (g_drive * 1e6) * 1e9
r1 = 2 * gamma / ((g_drive - w_MJ) * 1e6) * 1e9
for drive, W, r in ((g_drive, W0, r0), (g_drive - w_MJ, W1, r1)):
    W_num, r_num = largest_free_energy(drive)
    assert close(W_num, W, 1e-6) and close(r_num, r, 1e-4)
kT = k_B * T_use / q_e
volume = 4 * np.pi / 3 * a_nm**3
thermal = (1 + dalpha * dT / abs(e))**2 - 1

print(f"Shear modulus: {G:.1f} GPa; Poisson ratio: {nu:.2f}")
print(f"Bulk modulus: {K:.2f} GPa")
print(f"Linear misfit e: {100*e:.1f} %")
print(f"Density rise of free crystal: {100*((1+e)**-3-1):.2f} %")
print(f"Hole strain c: {100*c:.3f} %; ratio c/e: {c/e:.4f}")
print(f"Crystal strain c-e: {100*(c-e):.3f} %")
print(f"Energy in crystal: {1000*w_crystal:.2f} MJ/m3")
print(f"Energy in glass: {1000*w_glass:.2f} MJ/m3")
print(f"Total penalty, formula: {w_MJ:.2f} MJ/m3")
print(f"Total penalty, mesh: {1000*w_num:.2f} MJ/m3")
print(f"If 2 % were the volume misfit: {w_MJ/9:.2f} MJ/m3")
print(f"Crystal stress: {-4000*G*c:.0f} MPa")
print(f"Hoop stress in glass at interface: {2000*G*c:.0f} MPa")
print(f"Stress difference in glass: {6000*G*abs(c):.0f} MPa")
print(f"Maximum shear stress / G: {3*abs(c):.4f}")
print(f"Crystal radius: {a_nm:.1f} nm; volume: {volume:.1f} nm3")
print(f"Energy of this crystal: {w_MJ*volume*1e-21/q_e:.1f} eV")
print(f"Assumed atomic volume: {atom_vol:.3f} nm3")
print(f"Penalty per atom: {w_MJ*atom_vol*1e-21/q_e*1000:.2f} meV")
print(f"Assumed driving force: {g_drive:.0f} MJ/m3")
print(f"Penalty / driving force: {100*w_MJ/g_drive:.2f} %")
print(f"Assumed interface energy: {gamma:.3f} J/m2")
print(f"Temperature: {T_use:.0f} K; kT: {kT:.4f} eV")
print(f"Critical radius without penalty: {r0:.3f} nm")
print(f"Critical radius with penalty: {r1:.3f} nm")
print(f"Atoms in nucleus with penalty: {4*np.pi/3*r1**3/atom_vol:.0f}")
print(f"Barrier without penalty: {W0:.3f} eV")
print(f"Barrier with penalty: {W1:.3f} eV")
print(f"Barrier increase: {W1-W0:.3f} eV = {(W1-W0)/kT:.2f} kT")
print(f"Nucleation rate factor: {np.exp(-(W1-W0)/kT):.3f}")
print(f"Finite strain, per undeformed hole volume: {1000*w_log:.2f} MJ/m3")
print(f"Finite-strain shift: {100*shift:.2f} %")
print(f"Same shift at e = {100*small:.1f} %: {100*shift_small:.3f} %")
print(f"Finite strain, per free crystal volume: "
      f"{1000*w_log/(1+e)**3:.2f} MJ/m3")
print(f"Crystal twice as stiff: {1000*w_stiff:.2f} MJ/m3")
print(f"Rigid-crystal limit: {6000*G*e**2:.2f} MJ/m3")
print(f"Glass shear modulus {G_soft:.1f} GPa: {1000*w_soft:.2f} MJ/m3")
print(f"Outer sphere radius: {b_nm:.1f} nm; f: {f:.5f}")
print(f"Free outer surface: {1000*w_free:.2f} MJ/m3")
print(f"Clamped outer surface: {1000*w_clamp:.2f} MJ/m3")
print(f"Assumed expansion difference: {dalpha:.1e} 1/K")
print(f"Assumed temperature change: {dT:.0f} K")
print(f"Thermal misfit: {100*dalpha*dT:.3f} %")
print(f"Penalty change if it adds: {100*thermal:.1f} %")
print(f"Interface pressure at 5 nm scale: {2*gamma/a_nm*1000:.0f} MPa")
print(f"Interface pressure at nucleus: {2*gamma/r1*1000:.0f} MPa")
print(f"Relaxation viscosity, 50 ns: {G*1e9*50e-9:.0f} Pa s")
print(f"Relaxation viscosity, 600 s: {G*1e9*600:.1e} Pa s")
print("all assertions hold")
```

Output:

```
Shear modulus: 10.0 GPa; Poisson ratio: 0.25
Bulk modulus: 16.67 GPa
Linear misfit e: -2.0 %
Density rise of free crystal: 6.25 %
Hole strain c: -1.111 %; ratio c/e: 0.5556
Crystal strain c-e: 0.889 %
Energy in crystal: 5.93 MJ/m3
Energy in glass: 7.41 MJ/m3
Total penalty, formula: 13.33 MJ/m3
Total penalty, mesh: 13.33 MJ/m3
If 2 % were the volume misfit: 1.48 MJ/m3
Crystal stress: 444 MPa
Hoop stress in glass at interface: -222 MPa
Stress difference in glass: 667 MPa
Maximum shear stress / G: 0.0333
Crystal radius: 5.0 nm; volume: 523.6 nm3
Energy of this crystal: 43.6 eV
Assumed atomic volume: 0.030 nm3
Penalty per atom: 2.50 meV
Assumed driving force: 200 MJ/m3
Penalty / driving force: 6.67 %
Assumed interface energy: 0.060 J/m2
Temperature: 450 K; kT: 0.0388 eV
Critical radius without penalty: 0.600 nm
Critical radius with penalty: 0.643 nm
Atoms in nucleus with penalty: 37
Barrier without penalty: 0.565 eV
Barrier with penalty: 0.648 eV
Barrier increase: 0.084 eV = 2.15 kT
Nucleation rate factor: 0.116
Finite strain, per undeformed hole volume: 13.12 MJ/m3
Finite-strain shift: -1.61 %
Same shift at e = -0.2 %: -0.159 %
Finite strain, per free crystal volume: 13.94 MJ/m3
Crystal twice as stiff: 17.14 MJ/m3
Rigid-crystal limit: 24.00 MJ/m3
Glass shear modulus 0.1 GPa: 0.24 MJ/m3
Outer sphere radius: 20.0 nm; f: 0.01562
Free outer surface: 13.13 MJ/m3
Clamped outer surface: 13.59 MJ/m3
Assumed expansion difference: 5.0e-06 1/K
Assumed temperature change: 150 K
Thermal misfit: 0.075 %
Penalty change if it adds: 7.6 %
Interface pressure at 5 nm scale: 24 MPa
Interface pressure at nucleus: 187 MPa
Relaxation viscosity, 50 ns: 500 Pa s
Relaxation viscosity, 600 s: 6.0e+12 Pa s
all assertions hold
```
